# The Oen-Robinson prefactor for local electronic energy loss: a program that tests the result

```python
"""
Oen-Robinson local electronic loss.
Result under test: if an ion on a straight path at impact parameter p loses
    Q(p) = K * S * exp(-c p / a),   c = 0.3,
and S = integral of Q(p) 2 pi p dp, then K = c^2/(2 pi a^2) = 0.045/(pi a^2).
S: electronic stopping cross section (eV nm^2), a: screening length (nm).
Also tested: the share of S recovered when p is replaced by the distance of
closest approach R in a Moliere potential, and the effect of a cutoff in p.
Reduced units: lengths in a, eps = a E_cm / (Z1 Z2 e^2), potential Phi(R)/R.
Example: 5 keV N atoms (from 10 keV N2+ plasma ions) entering hcp-Co.
"""
import numpy as np
import sympy as sp
from scipy import constants as const
from scipy.integrate import quad, solve_ivp
from scipy.optimize import brentq

C_EXP = 0.3
AMPL = np.array([0.35, 0.55, 0.10])     # Moliere screening amplitudes
RATE = np.array([0.3, 1.2, 6.0])        # Moliere screening exponents


def phi(r):
    return sum(A * np.exp(-b * r) for A, b in zip(AMPL, RATE))


def dphi(r):
    return sum(-A * b * np.exp(-b * r) for A, b in zip(AMPL, RATE))


def apsis(p, eps):
    """Distance of closest approach, all lengths in units of a."""
    low = max(p * (1 - 1e-9), 1e-9)
    return brentq(lambda r: r - phi(r) / eps - p * p / r,
                  low, p + 1 / eps + 1, xtol=1e-13, rtol=1e-13)


def share_direct(eps, p_max=120.0):
    """Share of S from integrating exp(-c R(p)) over impact parameter."""
    edges = sorted({0.0, min(1.0, p_max), min(10.0, p_max), p_max})
    return sum(quad(lambda p: C_EXP**2 * p * np.exp(-C_EXP * apsis(p, eps)),
                    lo, hi, epsabs=1e-10, epsrel=1e-10, limit=200)[0]
               for lo, hi in zip(edges[:-1], edges[1:]))


def share_by_parts(eps):
    """The same share from the derived integral over the apsis distance."""
    r_min = apsis(0.0, eps)

    def f(r):
        return np.exp(-C_EXP * r) * (r * r - r * phi(r) / eps)
    total = (quad(f, r_min, r_min + 10, epsabs=1e-11)[0]
             + quad(f, r_min + 10, r_min + 130, epsabs=1e-11, limit=200)[0])
    return C_EXP**3 / 2 * total


NODES, WEIGHTS = np.polynomial.legendre.leggauss(80)
T_NODES = np.pi / 4 * (NODES + 1)
T_WEIGHTS = np.pi / 4 * WEIGHTS


def deflection(p, eps):
    """Centre-of-mass scattering angle from the classical orbit integral."""
    r0 = apsis(p, eps)
    s = np.sin(T_NODES)
    r = r0 / s
    root = np.sqrt(1 - phi(r) / (r * eps) - (p / r)**2)
    return np.pi - 2 * p / r0 * np.sum(T_WEIGHTS * np.cos(T_NODES) / root)


def trajectory(p, eps):
    """Newtonian relative motion: returns apsis and scattering angle."""
    speed = np.sqrt(2 * eps)

    def rhs(t, y):
        r = np.hypot(y[0], y[1])
        force = phi(r) / r**2 - dphi(r) / r
        return [y[2], y[3], force * y[0] / r, force * y[1] / r]

    def turning(t, y):
        return y[0] * y[2] + y[1] * y[3]
    turning.direction = 1
    sol = solve_ivp(rhs, (0, 150 / speed), [-60.0, p, speed, 0.0],
                    method="DOP853", rtol=1e-10, atol=1e-11, events=turning)
    at_turn = sol.y_events[0][0]
    return np.hypot(at_turn[0], at_turn[1]), np.arctan2(sol.y[3, -1],
                                                        sol.y[2, -1])


def inside(u):
    """Share of the straight-path loss with c p / a below u."""
    return 1 - (1 + u) * np.exp(-u)


# ---- symbolic normalization
p_s, a_s, c_s = sp.symbols("p a c", positive=True)
area = sp.integrate(2 * sp.pi * p_s * sp.exp(-c_s * p_s / a_s),
                    (p_s, 0, sp.oo))
K_sym = (1 / area).subs(c_s, sp.Rational(3, 10))
assert sp.simplify(K_sym - sp.Rational(45, 1000) / (sp.pi * a_s**2)) == 0

# ---- example inputs
Z1, Z2 = 7, 27
M1, M2 = 14.007, 58.933                  # u
bias_energy = 10000.0                    # eV, N2+ ion
E = bias_energy / 2                      # eV, each N atom
lat_a, lat_c = 0.251, 0.407              # nm, rough typical values
a0 = const.physical_constants["Bohr radius"][0] * 1e9
e2 = const.e / (4 * np.pi * const.epsilon_0) * 1e9       # eV nm
v0 = const.alpha * const.c
v = np.sqrt(2 * E * const.e / (M1 * const.atomic_mass))
density = 2 / (np.sqrt(3) / 2 * lat_a**2 * lat_c)        # atoms / nm^3

thomas_fermi = (9 * np.pi**2 / 128)**(1 / 3)
a = thomas_fermi * a0 / (np.sqrt(Z1) + np.sqrt(Z2))**(2 / 3)
a_lind = thomas_fermi * a0 / np.sqrt(Z1**(2 / 3) + Z2**(2 / 3))
S = (8 * np.pi * e2 * a0 * Z1**(7 / 6) * Z2
     / (Z1**(2 / 3) + Z2**(2 / 3))**1.5 * v / v0)
K = 0.045 / (np.pi * a**2)
head_on = K * S
decay = a / C_EXP


def loss(p):
    return head_on * np.exp(-C_EXP * p / a)


# ---- normalization by quadrature, mean impact parameter, cutoff
S_quad = quad(lambda p: 2 * np.pi * p * loss(p), 0, 50 * decay)[0]
assert abs(S_quad / S - 1) < 1e-8
p_mean = quad(lambda p: 2 * np.pi * p * p * loss(p), 0, 50 * decay)[0] / S
assert abs(p_mean / (2 * a / C_EXP) - 1) < 1e-8
p_half = decay * brentq(lambda u: inside(u) - 0.5, 0.1, 10)
p_max = density**(-1 / 3) / np.sqrt(np.pi)
cut_share = inside(p_max / decay)
cut_quad = quad(lambda p: 2 * np.pi * p * loss(p), 0, p_max)[0] / S
assert abs(cut_quad - cut_share) < 1e-8
coef_cut = 0.045 / cut_share


# ---- straight paths along the c axis of the crystal
vec1 = np.array([lat_a, 0.0])
vec2 = np.array([-lat_a / 2, lat_a * np.sqrt(3) / 2])


def lattice_loss(frac, reach):
    """Loss per length (eV/nm) at fractional entry points, summed on columns."""
    xy = frac[:, :1] * vec1 + frac[:, 1:] * vec2
    total = np.zeros(len(xy))
    for i in range(-reach, reach + 1):
        for j in range(-reach, reach + 1):
            for f1, f2 in ((0, 0), (1 / 3, 2 / 3)):
                site = (i + f1) * vec1 + (j + f2) * vec2
                total += loss(np.hypot(*(xy - site).T))
    return total / lat_c


def cell_average(n, reach):
    g = (np.arange(n) + 0.5) / n
    pts = np.array(np.meshgrid(g, g)).reshape(2, -1).T
    return lattice_loss(pts, reach).mean()


avg_coarse, avg_fine = cell_average(60, 5), cell_average(120, 5)
assert abs(avg_fine / (density * S) - 1) < 2e-4   # mesh error at the cusps
open_site = np.array([[2 / 3, 1 / 3]])
chan_near = lattice_loss(open_site, 3)[0]
chan = lattice_loss(open_site, 6)[0]
assert abs(chan - chan_near) < 1e-3 * chan
assert chan < avg_fine

# ---- curved paths
E_cm = E * M2 / (M1 + M2)
eps = a * E_cm / (Z1 * Z2 * e2)
for p_red in (1.0, p_mean / a):
    r_traj, angle_traj = trajectory(p_red, eps)
    assert abs(r_traj - apsis(p_red, eps)) < 1e-5
    assert abs(angle_traj - deflection(p_red, eps)) < 1e-4
energies = (500.0, E, 50000.0)
shares = []
C_fast = C_EXP**3 / 2 * np.sum(AMPL / (RATE + C_EXP)**2)
for energy in energies:
    eps_i = eps * energy / E
    direct = share_direct(eps_i)
    assert abs(direct - share_by_parts(eps_i)) < 1e-7
    assert 1 - C_fast / eps_i < direct < 1
    shares.append(direct)
assert shares[0] < shares[1] < shares[2]
fast = 20.0
fast_coef = (1 - share_direct(fast)) * fast
assert abs(fast_coef / C_fast - 1) < 2e-3         # next order is about 3e-4
both = share_direct(eps, p_max / a)
assert both < min(cut_share, shares[1])

angle_cm = deflection(p_mean / a, eps)
angle_lab = np.arctan2(np.sin(angle_cm), np.cos(angle_cm) + M1 / M2)

# ---- elastic stopping in the same Moliere potential
T_max = 4 * M1 * M2 / (M1 + M2)**2 * E


def elastic(p):
    return 2 * np.pi * p * T_max * np.sin(deflection(p, eps) / 2)**2


S_el = a**2 * sum(quad(elastic, lo, hi, epsrel=1e-6, limit=100)[0]
                  for lo, hi in ((0, 2), (2, 10), (10, 40)))

# ---- output
print(f"N2+ ion energy: {bias_energy/1e3:.1f} keV")
print(f"energy of each N atom: {E/1e3:.1f} keV")
print(f"Z1, Z2: {Z1}, {Z2}")
print(f"masses N, Co: {M1:.3f}, {M2:.3f} u")
print(f"rough lattice constants a, c: {lat_a:.3f}, {lat_c:.3f} nm")
print(f"atom density N: {density:.2f} nm^-3")
print(f"N speed / Bohr speed: {v/v0:.4f}")
print(f"Firsov screening length a: {a:.5f} nm")
print(f"decay length a/0.3: {decay:.5f} nm")
print(f"Lindhard-Scharff S: {S:.4f} eV nm^2")
print(f"S converted: {S*1e-14:.3e} eV cm^2")
print(f"prefactor 0.045/(pi a^2): {K:.2f} nm^-2")
print(f"head-on loss Q(0): {head_on:.1f} eV")
print(f"Q at p = 0.05 nm: {loss(0.05):.2f} eV")
print(f"Q at p = 0.10 nm: {loss(0.10):.2f} eV")
print(f"S from quadrature of Q: {S_quad:.4f} eV nm^2")
print(f"loss-weighted mean p: {p_mean:.4f} nm")
print(f"half of S lies inside p: {p_half:.4f} nm")
print(f"mean electronic loss N S: {density*S:.2f} eV/nm")
print(f"crystal cell average: {avg_fine:.2f} eV/nm")
print(f"mesh shift 60 to 120: {avg_fine-avg_coarse:.1e} eV/nm")
print(f"open c-axis channel: {chan:.2f} eV/nm")
print(f"range shift 3 to 6 cells: {chan-chan_near:.1e} eV/nm")
print(f"channel / average: {chan/avg_fine:.3f}")
print(f"cutoff p_max: {p_max:.4f} nm")
print(f"u_max = 0.3 p_max/a: {p_max/decay:.3f}")
print(f"share of S inside p_max: {cut_share:.4f}")
print(f"0.045 renormalized for cutoff: {coef_cut:.5f}")
print(f"centre-of-mass energy: {E_cm:.1f} eV")
print(f"reduced energy eps: {eps:.4f}")
print(f"head-on apsis: {apsis(0.0, eps)*a:.5f} nm")
for energy, share in zip(energies, shares):
    print(f"apsis share of S at {energy/1e3:.1f} keV: {share:.4f}")
print(f"fast-limit coefficient C: {C_fast:.5f}")
print(f"C from direct integral, eps = {fast:.0f}: {fast_coef:.5f}")
print(f"lower bound 1 - C/eps at {E/1e3:.1f} keV: {1-C_fast/eps:.4f}")
print(f"share with apsis and cutoff: {both:.4f}")
print(f"lab deflection at mean p: {np.degrees(angle_lab):.2f} degrees")
print(f"head-on loss / N atom energy: {head_on/E:.4f}")
print(f"elastic stopping N S_el: {density*S_el:.1f} eV/nm")
print(f"elastic / electronic: {S_el/S:.2f}")
print(f"Lindhard screening length: {a_lind:.5f} nm")
print(f"Q(0) with Lindhard length: {head_on*(a/a_lind)**2:.1f} eV")
print("checks complete")
```

It prints:

```
N2+ ion energy: 10.0 keV
energy of each N atom: 5.0 keV
Z1, Z2: 7, 27
masses N, Co: 14.007, 58.933 u
rough lattice constants a, c: 0.251, 0.407 nm
atom density N: 90.07 nm^-3
N speed / Bohr speed: 0.1200
Firsov screening length a: 0.01187 nm
decay length a/0.3: 0.03956 nm
Lindhard-Scharff S: 1.3334 eV nm^2
S converted: 1.333e-14 eV cm^2
prefactor 0.045/(pi a^2): 101.67 nm^-2
head-on loss Q(0): 135.6 eV
Q at p = 0.05 nm: 38.31 eV
Q at p = 0.10 nm: 10.83 eV
S from quadrature of Q: 1.3334 eV nm^2
loss-weighted mean p: 0.0791 nm
half of S lies inside p: 0.0664 nm
mean electronic loss N S: 120.09 eV/nm
crystal cell average: 120.09 eV/nm
mesh shift 60 to 120: 6.0e-04 eV/nm
open c-axis channel: 52.86 eV/nm
range shift 3 to 6 cells: 9.7e-06 eV/nm
channel / average: 0.440
cutoff p_max: 0.1259 nm
u_max = 0.3 p_max/a: 3.181
share of S inside p_max: 0.8263
0.045 renormalized for cutoff: 0.05446
centre-of-mass energy: 4039.8 eV
reduced energy eps: 0.1762
head-on apsis: 0.01953 nm
apsis share of S at 0.5 keV: 0.6604
apsis share of S at 5.0 keV: 0.9254
apsis share of S at 50.0 keV: 0.9908
fast-limit coefficient C: 0.01646
C from direct integral, eps = 20: 0.01645
lower bound 1 - C/eps at 5.0 keV: 0.9066
share with apsis and cutoff: 0.7527
lab deflection at mean p: 3.69 degrees
head-on loss / N atom energy: 0.0271
elastic stopping N S_el: 266.8 eV/nm
elastic / electronic: 2.22
Lindhard screening length: 0.01317 nm
Q(0) with Lindhard length: 110.2 eV
checks complete
```
